# Two Matsubara sums for the Eliashberg condensation energy: equivalence and convergence: verification in Python

```python
# Isotropic Eliashberg theory, flat DOS N0 per spin, Einstein mode Om; energies in eV, k_B=1.
# w=pi T(2n+1), E=sqrt(w^2+Del^2), s=w/E, c=Del/E, ds=s-sgn(w), lam(l)=lam Om^2/(Om^2+(2 pi T l)^2).
# Under test: (F_S-F_N)/N0 from the Luttinger-Ward functional = -pi T sum_n B_n = -pi T sum_n W_n,
#   B=(E-|w|)(ZS-ZN|w|/E) (Bardeen-Stephen),  W=w^2/E-|w|+ZS E-ZN|w| (Wada).
# For mu*=0: Del->C/w^2, W->D/w^3, B->C^2 D/(2 w^9), M=lam Om^2,
#   C=2 pi T M sum_{n>=0} c,  D=4 pi T M sum_{n>=0} w ds;  wM=2 pi T Mcut is the cut frequency.
import numpy as np
import sympy as sp
from scipy import constants as K
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
Om, lam0, T, N0, vol, mu0, wc0 = 0.01, 1.0, 4e-4, 0.3, 30.0, 0.15, 1.0
M1 = lam0 * Om**2
kB = K.k / K.e

def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)

def lam_l(l, lam=lam0, t=T):
    return lam * Om**2 / (Om**2 + (2 * pi * t * l)**2)

def kernels(N, lam=lam0, mu=0.0, wc=0.0, t=T):
    n = np.arange(N)
    w = pi * t * (2 * n + 1)
    L = lam_l(np.arange(2 * N), lam, t)
    A, Bk = L[abs(n[:, None] - n[None, :])], L[n[:, None] + n[None, :] + 1]
    th = (w < wc).astype(float)
    wN = w + pi * t * (2 * np.cumsum(L[:N]) - L[0])
    return w, wN, A - Bk, A + Bk - 2 * mu * np.outer(th, th)

def evaluate(Del, ker):
    w, wN, Km, Kp = ker
    E = np.hypot(w, Del)
    Ew = Del**2 / (E + w)
    ds, c = -Ew / E, Del / E
    dw, phi = pi * T * (Km @ ds), pi * T * (Kp @ c)
    ZS, ZN = (wN + dw) / w, wN / w
    quadr = -2 * pi * T * (ds @ dw + c @ phi)
    B = Ew * (dw / w + ZN * Ew / E)          # cancellation-free arrangements
    W = w * ds + ZS * Ew + dw
    return dict(w=w, E=E, Del=Del, ds=ds, c=c, phi=phi, ZS=ZS, ZN=ZN, B=B, W=W,
                F=-4 * pi * T * (wN @ ds) + quadr,
                Phi=-4 * pi * T * ((wN - w) @ ds) + quadr,
                FB=-2 * pi * T * B.sum(), FW=-2 * pi * T * W.sum())

def solve(N, **kw):
    """positive frequencies, exact normal self-energy, ds and c kept for n<N"""
    ker = kernels(N, **kw)
    Del = 0.2 * Om / (1 + (ker[0] / Om)**2)
    for _ in range(5000):
        r = evaluate(Del, ker)
        step = r['phi'] / r['ZS'] - Del
        Del = Del + 0.7 * step
        if abs(step).max() < 1e-13 * Om:
            return evaluate(Del, ker), ker
    raise AssertionError("no convergence")

def solve_raw(M, dos=0.0):
    """plain sums on n=-M..M-1; dos>0 switches on the phonon self-energy change"""
    n = np.arange(-M, M)
    w = pi * T * (2 * n + 1)
    idx = n[:, None] - n[None, :] + 2 * M - 1
    L = lam_l(np.arange(-(2 * M - 1), 2 * M))
    sg = np.sign(w)
    Del = 0.2 * Om / (1 + (w / Om)**2)
    for _ in range(5000):
        E = np.hypot(w, Del)
        s, c = w / E, Del / E
        dS = np.correlate(s, s, 'full') + np.correlate(c, c, 'full') - np.correlate(sg, sg, 'full')
        yhat = 2 * pi**2 * T * L * dS
        Lm = (L / (1 - dos * yhat))[idx]
        ZS = 1 + pi * T * (Lm @ s) / w
        step = pi * T * (Lm @ c) / ZS - Del
        if abs(step).max() < 1e-13 * Om:
            break
        Del = Del + 0.7 * step
    else:
        raise AssertionError("no convergence")
    inter = -T / 2 * yhat.sum() if dos == 0 else T / 2 * np.log1p(-dos * yhat).sum() / dos
    return dict(w=w, Del=Del, ZS=ZS, ZN=1 + pi * T * (L[idx] @ sg) / w, L=L[idx], yhat=yhat,
                F=-2 * pi * T * (w @ (s - sg)) + inter)

def literal(w, Del, ZS, ZN):
    a, E = abs(w), np.hypot(w, Del)
    return (E - a) * (ZS - ZN * a / E), a**2 / E - a + ZS * E - ZN * a

# termwise algebra
a, e, zs, zn = sp.symbols('a e zs zn', positive=True)
Bs, Ws = (e - a) * (zs - zn * a / e), a**2 / e - a + zs * e - zn * a
assert sp.simplify(Bs - (2*zn*a*(a/e-1) + (zs-zn)*a*(a/e-1) + zs*(e**2-a**2)/e)) == 0
assert sp.simplify(Ws - Bs - ((zs - 1) * a - a / e * (zn - 1) * a)) == 0

# closed form of the normal self-energy against a brute-force sum
mm = np.arange(-1000000, 1000000)
kk = kernels(10)
assert close(pi * T * (lam_l(5 - mm) @ np.sign(mm + 0.5)), kk[1][5] - kk[0][5], 1e-9)

# Luttinger-Ward functional with explicit Nambu matrices and xi quadrature
raw = solve_raw(40)
t0, t1, t3 = np.eye(2), np.array([[0., 1], [1, 0]]), np.diag([1., -1])
u, wu = np.polynomial.legendre.leggauss(120)
scale = abs(raw['w'] * raw['ZN'])[:, None]
xi, dxi = scale * np.tan(pi * u / 2), scale * (pi / 2) * wu / np.cos(pi * u / 2)**2
def nambu(Z, Del):
    Sig = 1j * (raw['w'] * (1 - Z))[:, None, None] * t0 + (Z * Del)[:, None, None] * t1
    Ginv = (1j * raw['w'][:, None, None] * t0 - Sig)[:, None] - xi[:, :, None, None] * t3
    g = np.einsum('nx,nxab->nab', dxi, np.linalg.inv(Ginv))
    SigG = T * np.einsum('nm,mab->nab', raw['L'], t3 @ g @ t3)
    assert abs(SigG - Sig).max() < 1e-9 * Om
    tr = lambda X: T * np.einsum('nab,nba->', X, g).real
    return np.linalg.det(Ginv).real, -tr(Sig) + 0.5 * tr(SigG)
dS_, rS = nambu(raw['ZS'], raw['Del'])
dN_, rN = nambu(raw['ZN'], 0 * raw['Del'])
F_LW = -T * (dxi * np.log(dS_ / dN_)).sum() + rS - rN
Bl, Wl = literal(raw['w'], raw['Del'], raw['ZS'], raw['ZN'])
FBraw, FWraw = -pi * T * Bl.sum(), -pi * T * Wl.sum()
assert close(FBraw, F_LW, 1e-7) and close(FWraw, F_LW, 1e-7) and close(raw['F'], F_LW, 1e-7)
assert abs(Bl - Wl).max() > 1e-3 * abs(Bl).max()     # equal sums, different terms

# BCS limit against the quasiparticle integral
Db = 2e-3
def bcs(x):
    xi_ = x * Db
    E = np.hypot(xi_, Db)
    return (-Db**4 / (2 * E * (E + xi_)**2) - Db**2 * expit(-E / T) / E
            - 2 * T * (np.log1p(np.exp(-E / T)) - np.log1p(np.exp(-xi_ / T)))) / Db
F_qp = 2 * Db**2 * quad(bcs, 0, np.inf, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
wb = pi * T * (2 * np.arange(200000) + 1)
Eb = np.hypot(wb, Db)
F_mat = -2 * pi * T * ((Db**2 / (Eb + wb))**2 / Eb).sum()
assert close(F_mat, F_qp, 1e-7)

# Hellmann-Feynman in the coupling; order of off-shell errors
h = 1e-3
r3, k3 = solve(300)
dF = (solve(300, lam=lam0*(1+h))[0]['FB'] - solve(300, lam=lam0*(1-h))[0]['FB']) / (2 * h)
assert close(dF, r3['Phi'], 1e-4)
p1, p2 = evaluate(r3['Del'] * (1 + 1e-3), k3), evaluate(r3['Del'] * (1 + 5e-4), k3)
ratF = (p1['F'] - r3['F']) / (p2['F'] - r3['F'])
ratB = (p1['FB'] - r3['FB']) / (p2['FB'] - r3['FB'])
assert close(ratF, 4, 0.02) and close(ratB, 2, 0.02)

# phonon feedback is second order
fix = solve_raw(100)
cor1, cor2 = solve_raw(100, N0)['F'] - fix['F'], solve_raw(100, N0 / 2)['F'] - fix['F']
pred = -T / 4 * N0 * (fix['yhat']**2).sum()
assert close(cor1, pred, 0.05) and close(cor1 / cor2, 2, 0.05) and abs(cor1 / fix['F']) < 0.05

def top(t):
    w, wN, Km, Kp = kernels(200, t=t)
    return np.linalg.eigvalsh(Kp - np.diag(wN / (pi * t)))[-1]
Tc = brentq(top, 0.05 * Om, 0.2 * Om, xtol=1e-10)

print(f"Om = {Om} eV, lambda = {lam0}, M = {M1:.3e} eV^2")
print(f"T = {T:.1e} eV = {T/kB:.3f} K, 2piT = {2*pi*T:.5e} eV")
print(f"N0 = {N0} /(eV spin cell), cell volume = {vol} A^3")
print(f"Tc(mu*=0) = {Tc:.4e} eV = {Tc/kB:.2f} K, T/Tc = {T/Tc:.3f}")
print(f"raw grid Mcut=40: LW = {F_LW:.8e} eV^2")
print(f"  BS = {FBraw:.8e}, Wada = {FWraw:.8e} eV^2")
print(f"BCS Del={Db} eV: Matsubara {F_mat:.7e}, xi integral {F_qp:.7e} eV^2")
print(f"dF/dln(lambda) = {dF:.6e}, Delta Phi/N0 = {r3['Phi']:.6e} eV^2")
print(f"off-shell ratios (eps 1e-3 / 5e-4): functional {ratF:.4f}, BS {ratB:.4f}")
print(f"phonon feedback: max y = {N0*fix['yhat'].max():.3e}, N0*Om = {N0*Om:.1e}")
print(f"  shift {cor1:.4e}, predicted {pred:.4e} eV^2, relative {cor1/fix['F']:.3e}")
print(f"  shift at N0/2 = {cor2:.4e} eV^2")

N = 1200
for mu in (0.0, mu0):
    r, _ = solve(N, mu=mu, wc=wc0)
    w, B, W, ref = r['w'], r['B'], r['W'], r['FB']
    C = 2 * pi * T * M1 * r['c'].sum()
    D = 4 * pi * T * M1 * (w @ r['ds'])
    Bl, Wl = literal(w, r['Del'], r['ZS'], r['ZN'])
    assert close(-2*pi*T*Bl.sum(), ref, 1e-8) and close(-2*pi*T*Wl.sum(), r['FW'], 1e-8)
    FWt = r['FW'] - D / (2 * (2 * pi * T * N)**2)
    assert close(r['F'], ref, 1e-10) and close(FWt, ref, 1e-7) and D < 0
    errB = lambda m: 2 * pi * T * B[m:].sum()
    errW = lambda m: -2 * pi * T * W[:m].sum() - ref
    need = [np.nonzero(abs(-2*pi*T*np.cumsum(X) / ref - 1) > 1e-4)[0][-1] + 2 for X in (B, W)]
    assert 5 * need[0] < need[1] < N
    Bc = np.sqrt(2 * K.mu_0 * abs(ref) * N0 * K.e / (vol * 1e-30))
    print(f"--- mu* = {mu}" + (f", wc = {wc0} eV" if mu else "") + f", N = {N}")
    print(f"Del_0 = {r['Del'][0]:.5e} eV, ZS_0 = {r['ZS'][0]:.5f}, ZN_0 = {r['ZN'][0]:.5f}")
    print(f"dF/N0: BS {ref:.8e}, Wada {r['FW']:.8e} eV^2")
    print(f"Wada + tail = {FWt:.8e} eV^2")
    print(f"dF = {ref*N0:.4e} eV/cell, Bc = {Bc:.4f} T")
    print(f"D = {D:.5e} eV^4")
    for m in (8, 20, 40, 80):
        print(f"Mcut={m} wM={2*pi*T*m:.4f} eV rel.err BS {errB(m)/abs(ref):.2e} Wada {errW(m)/abs(ref):.2e}")
    print(f"terms for 1e-4 accuracy: BS {need[0]}, Wada {need[1]}")
    if mu == 0:
        i, j = 200, 400
        x1, x2 = r['Del'][j] * w[j]**2 / C, W[j] * w[j]**3 / D
        x3 = B[j] * 2 * w[j]**9 / (C**2 * D)
        assert close(x1, 1, 5e-3) and close(x2, 1, 5e-3) and close(x3, 1, 1e-2)
        sB, sW = [np.log(X[j] / X[i]) / np.log(w[j] / w[i]) for X in (B, W)]
        assert abs(sB + 9) < 0.05 and abs(sW + 3) < 0.02
        wM = 2 * pi * T * i
        tB, tW = errB(i) / (C**2 * D / (16 * wM**8)), errW(i) / (D / (2 * wM**2))
        assert close(tB, 1, 0.03) and close(tW, 1, 0.01)
        print(f"C = {C:.5e} eV^3")
        print(f"w={w[j]:.4f} eV value/law: Del {x1:.4f}, W {x2:.4f}, B {x3:.4f}")
        print(f"log slopes n=200..400: B {sB:.3f}, W {sW:.3f}")
        print(f"sum-cut error/law at wM={wM:.4f} eV: BS {tB:.4f}, Wada {tW:.4f}")
        wM = 2 * pi * T * 160
        e_sub, e_raw = solve(160)[0]['FB'] - ref, solve_raw(160)['F'] - ref
        assert close(e_sub, C**2 / (4 * wM**4), 0.05) and close(e_raw, D / wM**2, 0.05)
        print(f"equations cut at wM={wM:.4f} eV (errors in eV^2):")
        print(f"  exact ZN: {e_sub:.4e}, law {C**2/(4*wM**4):.4e}")
        print(f"  raw: {e_raw:.4e}, law {D/wM**2:.4e}")
        Bm, Wm = literal(w[:40], raw['Del'][40:], raw['ZS'][40:], r['ZN'][:40])
        mB, mW = [-2 * pi * T * X.sum() / ref - 1 for X in (Bm, Wm)]
        assert abs(mB) < 0.1 and abs(mW) > 1
        print(f"Mcut=40 rel.err: matched {FBraw/ref-1:.3e}; mismatched BS {mB:.3e}, Wada {mW:.2f}")
    else:
        j = 200
        Dj = 4 * pi * T * M1 * (w[:j] @ r['ds'][:j])
        y1, y2 = B[j] * 4 * w[j]**3 / r['Del'][j]**4, W[j] * w[j]**3 / Dj
        assert close(y1, 1, 0.15) and close(y2, 1, 0.15) and abs(B[j] / W[j]) < 1e-3
        print(f"w={w[j]:.4f} eV: Del = {r['Del'][j]:.4e} eV, D(w) = {Dj:.4e} eV^4")
        print(f"value/law: B {y1:.3f}, W {y2:.3f}; B/W = {B[j]/W[j]:.2e}")
print("all assertions hold")
```

It prints:

```
Om = 0.01 eV, lambda = 1.0, M = 1.000e-04 eV^2
T = 4.0e-04 eV = 4.642 K, 2piT = 2.51327e-03 eV
N0 = 0.3 /(eV spin cell), cell volume = 30.0 A^3
Tc(mu*=0) = 1.1462e-03 eV = 13.30 K, T/Tc = 0.349
raw grid Mcut=40: LW = -4.03664925e-06 eV^2
  BS = -4.03664925e-06, Wada = -4.03664925e-06 eV^2
BCS Del=0.002 eV: Matsubara -1.5159215e-06, xi integral -1.5159215e-06 eV^2
dF/dln(lambda) = -1.441864e-05, Delta Phi/N0 = -1.441865e-05 eV^2
off-shell ratios (eps 1e-3 / 5e-4): functional 3.9996, BS 2.0004
phonon feedback: max y = 2.687e-03, N0*Om = 3.0e-03
  shift -1.3675e-08, predicted -1.3625e-08 eV^2, relative 3.462e-03
  shift at N0/2 = -6.8250e-09 eV^2
--- mu* = 0.0, N = 1200
Del_0 = 2.35507e-03 eV, ZS_0 = 1.93490, ZN_0 = 2.00000
dF/N0: BS -3.93304789e-06, Wada -3.93310553e-06 eV^2
Wada + tail = -3.93304789e-06 eV^2
dF = -1.1799e-06 eV/cell, Bc = 0.1258 T
D = -1.04856e-09 eV^4
Mcut=8 wM=0.0201 eV rel.err BS -6.69e-05 Wada -2.67e-01
Mcut=20 wM=0.0503 eV rel.err BS -1.66e-07 Wada -5.22e-02
Mcut=40 wM=0.1005 eV rel.err BS -7.06e-10 Wada -1.32e-02
Mcut=80 wM=0.2011 eV rel.err BS -2.70e-12 Wada -3.30e-03
terms for 1e-4 accuracy: BS 8, Wada 460
C = 6.50240e-07 eV^3
w=1.0066 eV value/law: Del 1.0012, W 1.0000, B 1.0021
log slopes n=200..400: B -9.007, W -3.000
sum-cut error/law at wM=0.5027 eV: BS 1.0055, Wada 0.9999
equations cut at wM=0.4021 eV (errors in eV^2):
  exact ZN: 4.0865e-12, law 4.0425e-12
  raw: -6.4840e-09, law -6.4845e-09
Mcut=40 rel.err: matched 2.634e-02; mismatched BS 1.288e-02, Wada -33.18
--- mu* = 0.15, wc = 1.0 eV, N = 1200
Del_0 = 1.42696e-03 eV, ZS_0 = 1.96742, ZN_0 = 2.00000
dF/N0: BS -1.09979099e-06, Wada -1.09981781e-06 eV^2
Wada + tail = -1.09979105e-06 eV^2
dF = -3.2994e-07 eV/cell, Bc = 0.0665 T
D = -4.86885e-10 eV^4
Mcut=8 wM=0.0201 eV rel.err BS -8.64e-06 Wada -4.10e-01
Mcut=20 wM=0.0503 eV rel.err BS -8.48e-08 Wada -7.66e-02
Mcut=40 wM=0.1005 eV rel.err BS 2.00e-07 Wada -2.01e-02
Mcut=80 wM=0.2011 eV rel.err BS 7.13e-08 Wada -5.22e-03
terms for 1e-4 accuracy: BS 6, Wada 596
w=0.5039 eV: Del = -4.1368e-04 eV, D(w) = -4.7508e-10 eV^4
value/law: B 0.978, W 0.995; B/W = -1.51e-05
all assertions hold
```
